# Debye powder patterns of hafnia nanocrystals from binned pair distances: verification in Python

```python
"""Powder pattern of a finite HfO2 nanocrystal from the Debye equation.
Result under test: I(q) = sum_a N_a |f_a|^2 + 2 sum_ab Re(f_a f_b*) D_ab(q),
D_ab = sum over unordered pairs of j0(q r), j0(x) = sin(x)/x, may be computed
from binned distances, with guaranteed error bounds for three binning rules:
centre (counts), centroid (counts, means), moment (also second moments).
q = 4 pi sin(theta)/wavelength in 1/nm; r and bin width in nm; f in electrons.
Species pairs are always ordered Hf-Hf, Hf-O, O-O."""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad, cumulative_trapezoid
from scipy.spatial.distance import pdist, cdist
from scipy.special import sici
from pyscf import gto, scf, dft

BOHR = physical_constants["Bohr radius"][0] * 1e9
WAVELENGTH = 0.154
DIAMETER = 4.0
CELL = np.array([0.524, 0.501, 0.505])
ALPHA = np.array([0.10, 0.55, 0.35])
BETA = np.array([6.0, 1.2, 0.3])


def orbit(site):
    """Four equivalent positions of space group Pca2_1."""
    x, y, z = site
    return np.array([[x, y, z], [-x, -y, z + 0.5],
                     [x + 0.5, -y, z], [0.5 - x, y, z + 0.5]])


HF_BASIS = orbit((0.03, 0.27, 0.25))
O_BASIS = np.vstack([orbit((0.36, 0.07, 0.11)), orbit((0.23, 0.54, 0.0))])


def sphere(basis, diameter):
    n = np.arange(-6, 7)
    cells = np.array(np.meshgrid(n, n, n, indexing="ij")).reshape(3, -1).T
    pos = ((cells[:, None, :] + basis[None]) * CELL).reshape(-1, 3)
    return pos[np.linalg.norm(pos, axis=1) < diameter / 2]


def pair_distances(hf, ox):
    return [pdist(hf), cdist(hf, ox).ravel(), pdist(ox)]


def moliere(z, q):
    a = 0.8853 * BOHR * z ** (-1 / 3)
    q = np.asarray(q, dtype=float)
    return z * np.sum(ALPHA / (1 + (q[..., None] * a / BETA) ** 2), axis=-1)


def intensity(sums, n_hf, n_o, f_hf, f_o):
    return (abs(f_hf) ** 2 * (n_hf + 2 * sums[0])
            + 2 * np.real(f_hf * np.conj(f_o)) * sums[1]
            + abs(f_o) ** 2 * (n_o + 2 * sums[2]))


def direct_sums(pairs, q):
    out = np.zeros((3, len(q)))
    for p, r in enumerate(pairs):
        for start in range(0, len(r), 65536):
            part = r[start:start + 65536]
            inverse = 1 / part
            for j, qj in enumerate(q):
                out[p, j] += np.dot(np.sin(qj * part), inverse) / qj
    return out


def histogram(pairs, width):
    """Lower edge, count, mean, second central moment sum of occupied bins."""
    result = []
    for r in pairs:
        k = (r / width).astype(np.int64)
        count = np.bincount(k).astype(float)
        mean = np.bincount(k, r) / np.maximum(count, 1)
        second = np.bincount(k, (r - mean[k]) ** 2)
        used = np.flatnonzero(count)
        result.append((used * width, count[used], mean[used], second[used]))
    return result


def binned_sums(hist, width, q, rule):
    rows = []
    for low, count, mean, second in hist:
        x = np.outer(q, low + width / 2 if rule == "centre" else mean)
        s0 = np.sin(x) / x
        total = s0 @ count
        if rule == "moment":
            s1 = (np.cos(x) - s0) / x
            total = total + 0.5 * q ** 2 * ((-s0 - 2 * s1 / x) @ second)
        rows.append(total)
    return np.array(rows)


def error_bound(hist, width, q, rule, f_hf, f_o):
    total = np.zeros(len(q))
    qc = q[:, None]
    for (low, count, mean, second), ff in zip(
            hist, (f_hf ** 2, f_hf * f_o, f_o ** 2)):
        if rule == "centre":
            part = np.minimum(qc / 2, 1.12 / low) @ (count * width)
        elif rule == "centroid":
            part = np.minimum(qc ** 2 / 3, 1.025 * qc / low) @ second
        else:
            part = np.minimum(qc ** 3 / 4, qc ** 2 / low) @ (second * width / 3)
        total += ff * part
    return total


def peak(angle, curve, low, high):
    """Position (parabola through three points), height, full half-width."""
    inside = np.flatnonzero((angle > low) & (angle < high))
    i = inside[np.argmax(curve[inside])]
    a, b, c = curve[i - 1:i + 2]
    step = angle[1] - angle[0]
    position = angle[i] + 0.5 * step * (a - c) / (a - 2 * b + c)
    half, left, right = b / 2, i, i
    while curve[left] > half:
        left -= 1
    while curve[right] > half:
        right += 1
    xl = np.interp(half, curve[left:left + 2], angle[left:left + 2])
    xr = np.interp(half, curve[right - 1:right + 1][::-1],
                   angle[right - 1:right + 1][::-1])
    return position, b, xr - xl


def angle_to_q(two_theta):
    return 4 * np.pi * np.sin(np.radians(two_theta) / 2) / WAVELENGTH


# Structure and composition
hf, ox = sphere(HF_BASIS, DIAMETER), sphere(O_BASIS, DIAMETER)
n_hf, n_o = len(hf), len(ox)
central = hf[np.argmin(np.linalg.norm(hf, axis=1))]
bonds = np.sort(np.linalg.norm(ox - central, axis=1))
coordination = int(np.sum(bonds < 0.25))
pairs = pair_distances(hf, ox)
n_pairs = sum(len(r) for r in pairs)
assert coordination == 7 and pairs[2].min() > 0.23
assert n_pairs == (n_hf + n_o) * (n_hf + n_o - 1) // 2

# Debye equation against the orientation average of the squared amplitude
small_hf, small_o = sphere(HF_BASIS, 1.2), sphere(O_BASIS, 1.2)
q_small = np.array([10.0, 21.0, 40.0])
debye_small = intensity(direct_sums(pair_distances(small_hf, small_o), q_small),
                        len(small_hf), len(small_o),
                        moliere(72, q_small), moliere(8, q_small))
mu, w_mu = np.polynomial.legendre.leggauss(60)
phi = 2 * np.pi * np.arange(120) / 120
sin_t = np.sqrt(1 - mu ** 2)
directions = np.stack([np.outer(sin_t, np.cos(phi)), np.outer(sin_t, np.sin(phi)),
                       np.outer(mu, np.ones(120))], axis=-1).reshape(-1, 3)
weights = np.repeat(w_mu / 2, 120) / 120
averaged = []
for qj in q_small:
    amplitude = (moliere(72, qj) * np.exp(1j * qj * directions @ small_hf.T).sum(1)
                 + moliere(8, qj) * np.exp(1j * qj * directions @ small_o.T).sum(1))
    averaged.append(weights @ abs(amplitude) ** 2)
orientation_error = np.max(abs(np.array(averaged) / debye_small - 1))
assert orientation_error < 1e-8

# Form factor against the sine transform of the screened potential
for z in (8, 72):
    a_screen = 0.8853 * BOHR * z ** (-1 / 3)
    for qj in (15.0, 40.0):
        integral = quad(lambda r: np.sum(ALPHA * np.exp(-BETA * r / a_screen))
                        * np.sin(qj * r), 0, 40 * a_screen / 0.3,
                        limit=500, epsabs=1e-12)[0]
        assert abs(z - z * qj * integral - moliere(z, qj)) < 1e-6 * z

# Derivative bounds of j0, using its integral over cos(x t)
t, w_t = np.polynomial.legendre.leggauss(200)
t, w_t = (t + 1) / 2, w_t / 2
x_test = np.linspace(0.01, 180, 6000)
for order, flat, decay in ((1, 1 / 2, 1.12), (2, 1 / 3, 1.025), (3, 1 / 4, 1.0)):
    derivative = np.cos(np.outer(x_test, t) + order * np.pi / 2) @ (w_t * t ** order)
    assert np.all(abs(derivative) <= flat + 1e-12)
    assert np.all(x_test * abs(derivative) <= decay + 1e-10)

# Direct double sum and binning errors
check_angle = np.arange(20, 65.01, 1.5)
q = angle_to_q(check_angle)
f_hf, f_o = moliere(72, q), moliere(8, q)
direct = direct_sums(pairs, q)
i_direct = intensity(direct, n_hf, n_o, f_hf, f_o)
i_ref = i_direct.max()
RULES = ("centre", "centroid", "moment")
WIDTHS = (0.02, 0.01, 0.005, 0.002, 0.001)
WORK = 0.002
errors, bounds, occupied = {}, {}, {}
for width in WIDTHS:
    hist = histogram(pairs, width)
    occupied[width] = sum(len(h[0]) for h in hist)
    if width == WORK:
        work_hist = hist
    for rule in RULES:
        approx = intensity(binned_sums(hist, width, q, rule), n_hf, n_o, f_hf, f_o)
        error = abs(approx - i_direct)
        bound = error_bound(hist, width, q, rule, f_hf, f_o)
        assert np.all(error <= bound + 1e-10 * i_ref)
        errors[width, rule] = error.max() / i_ref
        bounds[width, rule] = bound.max() / i_ref
    assert errors[width, "moment"] < errors[width, "centroid"]
    if width <= 0.002:
        assert errors[width, "centroid"] < errors[width, "centre"]

# Mean over bin origins: exact sine-integral form and leading-order damping.
# Equal distances are grouped first so that many origins are affordable.
wide, FEW, MANY = 0.02, 8, 256
distinct = [np.unique(np.round(r, 9), return_counts=True) for r in pairs]
n_distinct = sum(len(r) for r, _ in distinct)


def origin_average(n_origins):
    mean_sums = np.zeros((3, len(q)))
    for shift in (np.arange(n_origins) + 0.5) / n_origins * wide:
        for p, (r, multiplicity) in enumerate(distinct):
            count = np.bincount(((r + shift) / wide).astype(np.int64), multiplicity)
            used = np.flatnonzero(count)
            x = np.outer(q, (used + 0.5) * wide - shift)
            mean_sums[p] += (np.sin(x) / x) @ count[used] / n_origins
    return intensity(mean_sums, n_hf, n_o, f_hf, f_o)


exact_mean = np.array([
    (sici(np.outer(q, r + wide / 2))[0] - sici(np.outer(q, r - wide / 2))[0])
    @ multiplicity / (q * wide) for r, multiplicity in distinct])
i_exact_mean = intensity(exact_mean, n_hf, n_o, f_hf, f_o)
damping = np.sin(q * wide / 2) / (q * wide / 2)
i_damped = intensity(direct * damping, n_hf, n_o, f_hf, f_o)
i_few, i_many = origin_average(FEW), origin_average(MANY)
damping_loss = np.max(abs(i_damped - i_direct)) / i_ref
few_miss = np.max(abs(i_damped - i_few)) / i_ref
damping_miss = np.max(abs(i_damped - i_many)) / i_ref
exact_miss = np.max(abs(i_exact_mean - i_many)) / i_ref
assert exact_miss < 0.05 * damping_loss
assert damping_miss < 0.2 * damping_loss

# Fine pattern and the separate reciprocal-space calculation
angle = np.linspace(20, 65, 901)
qf = angle_to_q(angle)
fh, fo = moliere(72, qf), moliere(8, qf)
fine = binned_sums(work_hist, WORK, qf, "moment")
pattern = intensity(fine, n_hf, n_o, fh, fo)
position, height, fwhm = peak(angle, pattern, 28, 33)
n = np.arange(-6, 7)
hkl = np.array(np.meshgrid(n, n, n, indexing="ij")).reshape(3, -1).T
hkl = hkl[np.any(hkl != 0, axis=1)]
g = np.linalg.norm(2 * np.pi * hkl / CELL, axis=1)
amp_hf = np.exp(2j * np.pi * hkl @ HF_BASIS.T).sum(1)
amp_o = np.exp(2j * np.pi * hkl @ O_BASIS.T).sum(1)
radius, v_cell = DIAMETER / 2, np.prod(CELL)
volume = 4 * np.pi * radius ** 3 / 3


def shape(k):
    x = k * radius
    return volume * 3 * (np.sin(x) - x * np.cos(x)) / x ** 3


k_grid = np.arange(0.005, 200, 0.005)
cumulative = cumulative_trapezoid(shape(k_grid) ** 2 * k_grid, k_grid, initial=0)
spread = (np.interp(qf[:, None] + g, k_grid, cumulative)
          - np.interp(abs(qf[:, None] - g), k_grid, cumulative))
spread /= 2 * qf[:, None] * g * v_cell ** 2
bragg = (fh ** 2 * (spread @ abs(amp_hf) ** 2)
         + 2 * fh * fo * (spread @ np.real(amp_hf * np.conj(amp_o)))
         + fo ** 2 * (spread @ abs(amp_o) ** 2)
         + (4 * fh + 8 * fo) ** 2 * shape(qf) ** 2 / v_cell ** 2)
b_position, b_height, b_fwhm = peak(angle, bragg, 28, 33)
pattern_difference = np.linalg.norm(pattern - bragg) / np.linalg.norm(pattern)
# Tolerances allow for surface roughness and neglected cross interference.
assert abs(position - b_position) < 0.15
assert abs(b_height / height - 1) < 0.10 and abs(b_fwhm / fwhm - 1) < 0.10
assert pattern_difference < 0.12
d111 = 1 / np.sqrt(np.sum(1 / CELL ** 2))
bragg_angle = 2 * np.degrees(np.arcsin(WAVELENGTH / (2 * d111)))
scherrer = 0.9 * WAVELENGTH / (np.radians(fwhm) * np.cos(np.radians(position / 2)))

# Random displacements against the factor exp(-q^2 u^2) for their mean
rng = np.random.default_rng(7)
REALIZATIONS = 3


def displaced_pattern(rms, shell):
    moved = []
    for pos in (hf, ox):
        outer = np.linalg.norm(pos, axis=1) > radius - shell
        moved.append(pos + rms * outer[:, None] * rng.normal(size=pos.shape))
    hist = histogram(pair_distances(*moved), WORK)
    return intensity(binned_sums(hist, WORK, qf, "moment"), n_hf, n_o, fh, fo)


def thermal_pattern(rms):
    return intensity(fine * np.exp(-(qf * rms) ** 2), n_hf, n_o, fh, fo)


random_pattern = sum(displaced_pattern(0.02, DIAMETER)
                     for _ in range(REALIZATIONS)) / REALIZATIONS
thermal_miss = np.max(abs(random_pattern - thermal_pattern(0.02))) / height
thermal_loss = 1 - thermal_pattern(0.02).max() / height
assert thermal_loss > 0.1 and thermal_miss < 0.02


# Free-atom Hartree-Fock form factors
def hartree_fock_factor(symbol, z, spin, q_values):
    mol = gto.M(atom=symbol, basis="def2-tzvp", spin=spin, verbose=0)
    mf = scf.UHF(mol)
    mf.kernel()
    assert mf.converged
    grid = dft.gen_grid.Grids(mol)
    grid.level = 4
    grid.build()
    ao = dft.numint.eval_ao(mol, grid.coords)
    dm = np.asarray(mf.make_rdm1()).sum(axis=0)
    charge = grid.weights * np.einsum("gi,gi->g", ao @ dm, ao)
    assert abs(charge.sum() - z) < 1e-2
    r = np.linalg.norm(grid.coords, axis=1) * BOHR
    return np.array([charge @ np.sinc(qj * r / np.pi) for qj in q_values])


q_atom = qf[::20]
o_atom = hartree_fock_factor("O", 8, 2, q_atom)
kr_atom = hartree_fock_factor("Kr", 36, 0, q_atom)
o_deviation = np.max(abs(moliere(8, q_atom) / o_atom - 1))
kr_deviation = np.max(abs(moliere(36, q_atom) / kr_atom - 1))
assert o_deviation < 0.2 and kr_deviation < 0.1

# Effects left out of the basic model
U_THERMAL, F_REAL, F_IMAG, EXPANSION = 0.007, -6.0, 5.0, 0.005
SHELL, U_SURFACE = 0.3, 0.02
variants = {
    "basic model": pattern,
    "thermal motion": thermal_pattern(U_THERMAL),
    "anomalous Hf": intensity(fine, n_hf, n_o, fh + F_REAL + 1j * F_IMAG, fo),
    "Hartree-Fock O": intensity(fine, n_hf, n_o, fh, np.interp(qf, q_atom, o_atom)),
    "polarization": pattern * (1 + np.cos(np.radians(angle)) ** 2) / 2,
    "surface disorder (one random draw)": displaced_pattern(U_SURFACE, SHELL),
}
expanded = intensity(binned_sums(work_hist, WORK, qf * (1 + EXPANSION), "moment"),
                     n_hf, n_o, fh, fo)
expansion_shift = peak(angle, expanded, 28, 33)[0] - position
surface_fraction = np.mean(np.linalg.norm(np.vstack([hf, ox]), axis=1) > radius - SHELL)

print("cell edges a, b, c (nm):", *CELL)
print(f"diameter {DIAMETER} nm; wavelength {WAVELENGTH} nm")
print(f"atoms: Hf {n_hf}, O {n_o}; O/Hf ratio {n_o / n_hf:.3f}")
print(f"Hf expected from sphere volume: {4 * volume / v_cell:.1f}")
print(f"Hf coordination {coordination}; bonds {bonds[0]:.3f} to {bonds[6]:.3f} nm")
print(f"unordered pairs: {n_pairs}; distinct distances by species: {n_distinct}")
print(f"q range: {q[0]:.2f} to {q[-1]:.2f} 1/nm; direct angles {len(q)}")
print(f"orientation-average relative error: {orientation_error:.1e}")
j = int(np.argmax(i_direct))
print(f"largest direct I: {i_ref:.5e} electrons^2 at {check_angle[j]:.1f} deg")
print(f"there: q {q[j]:.3f} 1/nm, f_Hf {f_hf[j]:.2f}, f_O {f_o[j]:.3f} electrons")
print(f"there: pair sums HfHf, HfO, OO: {direct[0, j]:.1f} {direct[1, j]:.1f} {direct[2, j]:.1f}")
print("max error / largest direct I: width nm, bins, centre, centroid, moment")
for width in WIDTHS:
    print(f"  {width:.3f} {occupied[width]:6d}", *[f"{errors[width, s]:.2e}" for s in RULES])
print("max guaranteed bound / largest direct I: same columns, no bins")
for width in WIDTHS:
    print(f"  {width:.3f}", *[f"{bounds[width, s]:.2e}" for s in RULES])
print(f"origin mean, width {wide} nm: predicted max change {damping_loss:.2e}")
print(f"miss of damping factor: {FEW} origins {few_miss:.2e}, {MANY} origins {damping_miss:.2e}")
print(f"miss of exact sine-integral mean, {MANY} origins: {exact_miss:.2e}")
print(f"fine pattern: moment rule, width {WORK} nm, {len(angle)} angles")
print(f"(111) spacing {d111:.4f} nm; Bragg angle {bragg_angle:.3f} deg")
print(f"Debye (111): {position:.3f} deg, FWHM {fwhm:.3f} deg, I {height:.4e} el^2")
print(f"reciprocal: {b_position:.3f} deg, FWHM {b_fwhm:.3f} deg, I {b_height:.4e} el^2")
print(f"whole-pattern relative norm difference: {pattern_difference:.4f}")
print(f"Scherrer size with K=0.9: {scherrer:.3f} nm")
print(f"random 0.02 nm displacements: predicted peak loss {100 * thermal_loss:.2f} %")
print(f"miss of exp(-q^2 u^2), mean of {REALIZATIONS}: {100 * thermal_miss:.2f} % of peak")
print(f"Moliere vs Hartree-Fock max deviation: O {100 * o_deviation:.1f} %, Kr {100 * kr_deviation:.1f} %")
print(f"rough inputs: thermal u {U_THERMAL} nm; Hf f' {F_REAL}, f'' {F_IMAG} electrons")
print(f"surface shell {SHELL} nm, rms {U_SURFACE} nm per axis, atom share {100 * surface_fraction:.1f} %")
print("effect: (111) height / basic, ratio of 48-53 deg maximum to (111)")
for name, curve in variants.items():
    main = peak(angle, curve, 28, 33)[1]
    second_peak = curve[(angle > 48) & (angle < 53)].max()
    print(f"  {name}: {main / height:.4f}, {second_peak / main:.4f}")
print(f"lattice expansion {100 * EXPANSION:.1f} %: (111) shift {expansion_shift:.3f} deg")
print("tests ok")
```

Printed output:

```
cell edges a, b, c (nm): 0.524 0.501 0.505
diameter 4.0 nm; wavelength 0.154 nm
atoms: Hf 1022, O 2019; O/Hf ratio 1.976
Hf expected from sphere volume: 1011.1
Hf coordination 7; bonds 0.205 to 0.224 nm
unordered pairs: 4622320; distinct distances by species: 29298
q range: 14.17 to 43.84 1/nm; direct angles 31
orientation-average relative error: 1.2e-14
largest direct I: 1.73732e+07 electrons^2 at 30.5 deg
there: q 21.463 1/nm, f_Hf 60.53, f_O 5.273 electrons
there: pair sums HfHf, HfO, OO: 1939.4 -939.3 -663.3
max error / largest direct I: width nm, bins, centre, centroid, moment
  0.020    545 4.39e-02 7.90e-03 3.82e-04
  0.010   1048 2.12e-02 1.79e-03 3.74e-05
  0.005   1988 9.26e-03 2.29e-04 2.73e-06
  0.002   4321 4.97e-03 2.06e-05 1.68e-07
  0.001   7329 2.71e-03 3.06e-06 9.07e-09
max guaranteed bound / largest direct I: same columns, no bins
  0.020 2.44e+00 6.39e-02 1.82e-02
  0.010 1.21e+00 1.46e-02 2.08e-03
  0.005 6.06e-01 2.64e-03 1.88e-04
  0.002 2.42e-01 2.81e-04 8.01e-06
  0.001 1.21e-01 4.46e-05 6.36e-07
origin mean, width 0.02 nm: predicted max change 7.68e-03
miss of damping factor: 8 origins 6.51e-03, 256 origins 5.30e-04
miss of exact sine-integral mean, 256 origins: 1.70e-04
fine pattern: moment rule, width 0.002 nm, 901 angles
(111) spacing 0.2943 nm; Bragg angle 30.337 deg
Debye (111): 30.286 deg, FWHM 2.568 deg, I 1.7704e+07 el^2
reciprocal: 30.285 deg, FWHM 2.574 deg, I 1.7397e+07 el^2
whole-pattern relative norm difference: 0.0157
Scherrer size with K=0.9: 3.203 nm
random 0.02 nm displacements: predicted peak loss 13.05 %
miss of exp(-q^2 u^2), mean of 3: 0.42 % of peak
Moliere vs Hartree-Fock max deviation: O 14.2 %, Kr 5.5 %
rough inputs: thermal u 0.007 nm; Hf f' -6.0, f'' 5.0 electrons
surface shell 0.3 nm, rms 0.02 nm per axis, atom share 39.3 %
effect: (111) height / basic, ratio of 48-53 deg maximum to (111)
  basic model: 1.0000, 0.4233
  thermal motion: 0.9827, 0.4153
  anomalous Hf: 0.8160, 0.4186
  Hartree-Fock O: 0.9948, 0.4300
  polarization: 0.8727, 0.3406
  surface disorder (one random draw): 0.9530, 0.4066
lattice expansion 0.5 %: (111) shift -0.154 deg
tests ok
```
